\section*{Oxide-ion conductivity from the charge diffusivity}

\section*{Problem}

An oxide contains $n=5.6\times10^{22}$ oxide ions per cubic centimetre. They move by thermally activated hops through a cation lattice that stays at rest. At $T=1273$ K their charge diffusivity is $D_\sigma=1\times10^{-7}$ cm$^2$/s, defined as follows. Let $X(t)$ be the sum of the displacements of all $M$ oxide ions in a sample, along one axis, during a time $t$. To describe the bulk, let the sample be periodic: an ion that leaves at one end re-enters at the other, and its displacement keeps adding up. With blocking ends $X$ would stay bounded, and the limit below would vanish. In equilibrium, without a field,
\begin{equation}
D_\sigma=\lim_{t\to\infty}\frac{\langle X^2\rangle_0}{2Mt}.
\label{def}
\end{equation}

\begin{enumerate}
\item Derive the conductivity in a weak uniform field from $D_\sigma$, allowing the ions to interact and the sites to differ in energy.
\item Evaluate it in S/cm.
\item Repeat the calculation with the vacancies as carriers, if 6\% of the oxygen sites are vacant.
\end{enumerate}

The sample is a bulk crystal without grain boundaries, and electrons carry no current. Each ion has charge of magnitude $q=2e$: an electrode reaction that turns an oxygen atom into an oxide ion takes up two electrons. Use $e=1.602\times10^{-19}$ C and $k_B=8.617\times10^{-5}$ eV/K.

\section*{Hints}

\begin{enumerate}
\item Count displacements as positive along the electric force on an ion. The sign of the ionic charge then needs no further attention.
\item Compare the probability of a sequence of hops with that of the same sequence run backwards, both in the presence of the field. Which factors survive in the ratio?
\item The previous hint relates the probabilities of $X$ and $-X$. Write the mean of $X$ as a sum over such pairs, then expand in the field.
\item For the numbers, express $k_BT$ in electronvolts. Dividing by $e$ turns it into a voltage with the same numerical value.
\item When an ion hops into a vacancy, how far does the vacancy move, and in which direction?
\end{enumerate}

\section*{Solution}

\subsection*{1. From fluctuations to conductivity}

\paragraph{Hops in a field.}
A configuration $s$ states which sites are occupied and by which ions. Let $p(s)$ be its Boltzmann probability at zero field, and let $w(s\to s')$ be the rate in the field of a hop that moves one ion by $\Delta x$ along the force. The field does the work $qE\,\Delta x$ in this hop. With
\begin{equation}
F=\frac{qE}{k_BT},
\end{equation}
detailed balance, including that work, reads
\begin{equation}
p(s)\,w(s\to s')=e^{F\Delta x}\,p(s')\,w(s'\to s).
\label{db}
\end{equation}
At $F=0$ this is the usual equality of forward and backward traffic in equilibrium. Interactions and unequal site energies are contained in $p$.

\paragraph{A path and its reverse.}
Switch on the field at time zero, with the sample in its zero-field equilibrium. A path $s_0\to s_1\to\dots\to s_N$ with waiting times $t_0,\dots,t_N$ has the probability density
\begin{equation}
p(s_0)\,e^{-r(s_0)t_0}\,w(s_0\to s_1)\,e^{-r(s_1)t_1}\cdots w(s_{N-1}\to s_N)\,e^{-r(s_N)t_N},
\end{equation}
where $r(s)$ is the total rate of leaving $s$. The reversed path visits the same configurations for the same times, so its waiting factors are identical. For the remaining factors, apply (\ref{db}) to the first hop, which replaces $p(s_0)w(s_0\to s_1)$ by $e^{F\Delta x_1}w(s_1\to s_0)p(s_1)$. The factor $p(s_1)$ now stands next to $w(s_1\to s_2)$, and the step can be repeated. After $N$ hops,
\begin{equation}
p(s_0)\prod_{i=1}^{N}w(s_{i-1}\to s_i)
=e^{FX}\,p(s_N)\prod_{i=1}^{N}w(s_i\to s_{i-1}),
\qquad X=\sum_{i=1}^{N}\Delta x_i .
\end{equation}
The reversed path has total displacement $-X$. Summing over all paths with a given $X$ gives
\begin{equation}
P_F(X)=e^{FX}P_F(-X).
\label{sym}
\end{equation}

\paragraph{The mean displacement.}
From (\ref{sym}),
\begin{equation}
\frac{P_F(X)-P_F(-X)}{P_F(X)+P_F(-X)}
=\frac{e^{FX}-1}{e^{FX}+1}=\tanh\frac{FX}{2}.
\end{equation}
Grouping $X$ with $-X$ in the mean therefore yields
\begin{align}
\langle X\rangle_F
&=\sum_{X>0}X\left[P_F(X)-P_F(-X)\right]\nonumber\\
&=\sum_{X>0}X\tanh\frac{FX}{2}\left[P_F(X)+P_F(-X)\right]
=\left\langle X\tanh\frac{FX}{2}\right\rangle_F .
\end{align}
The last equality holds because $X\tanh(FX/2)$ is even in $X$. At fixed $t$ and small $F$ the hyperbolic tangent becomes $FX/2$. The average of $X^2$ can then be taken at zero field, since its change with field would add only higher orders:
\begin{equation}
\langle X\rangle_F=\frac{F}{2}\langle X^2\rangle_0+\text{higher orders in }F .
\end{equation}
At long times (\ref{def}) gives $\langle X^2\rangle_0=2MD_\sigma t$, so
\begin{equation}
\frac{\langle X\rangle_F}{t}=F M D_\sigma=\frac{qE}{k_BT}\,MD_\sigma .
\label{drift}
\end{equation}
The mean drift velocity per ion is $uE$, with mobility $u=qD_\sigma/(k_BT)$.

\paragraph{The current.}
Let the sample have length $L$, cross-section $A$ and volume $V=AL$. An ion that travels the whole length carries charge $q$ through the circuit; averaged over the cross-sections, a displacement $\Delta x$ carries $q\Delta x/L$. The current density is thus
\begin{equation}
j=\frac{1}{A}\,\frac{q\langle X\rangle_F}{Lt}
=\frac{q}{V}\,\frac{qE}{k_BT}\,MD_\sigma .
\end{equation}
Negative ions move against the field, but their charge is negative too, so $j$ points along the field. With $n=M/V$ and $j=\sigma E$,
\begin{equation}
\boxed{\;\sigma=\frac{nq^2D_\sigma}{k_BT}=nqu\;}
\label{ne}
\end{equation}
One factor of $q$ comes from the force and the other from the charge carried.

\paragraph{A lattice with interactions.}
The derivation takes the weak-field limit before the long-time limit, whereas a conductivity measurement waits for a steady current in a small fixed field. The two were compared on a periodic two-dimensional lattice of 12 sites with 10 ions. It had random site energies and a repulsion between neighbouring vacancies, both of the order of $k_BT$. In units of the bare hop rate times the squared hop length, the zero-field spreading of $X$ gives $D_\sigma=0.159308$. The steady weak-field current, inserted into (\ref{drift}), gives the same six digits.

The mean hop rate alone, without correlations between successive hops, would give 0.1673. The memory in the motion lowers both the spreading and the current. The tracer diffusivity, from the displacement of one marked ion, is 0.0915 on this lattice; in place of $D_\sigma$ it would predict 57\% of the current.

The symmetry (\ref{sym}) also holds outside the weak-field regime. Multiplying it by $e^{\theta X}$ and summing gives $\langle e^{\theta X}\rangle_F=\langle e^{-(F+\theta)X}\rangle_F$. On the same lattice, with $F=0.7$ per hop length, $\theta=0.3$ and a duration of 1.5 inverse hop rates, both sides equal 2.1647531.

\subsection*{2. The numbers}

The thermal energy is
\begin{equation}
k_BT=8.617\times10^{-5}\times1273\ \text{eV}=0.1097\ \text{eV},
\end{equation}
so $k_BT/e=0.1097$ V. The mobility follows as
\begin{equation}
u=\frac{2D_\sigma}{k_BT/e}
=\frac{2\times1\times10^{-7}\ \text{cm}^2/\text{s}}{0.1097\ \text{V}}
=1.823\times10^{-6}\ \frac{\text{cm}^2}{\text{V\,s}},
\end{equation}
and the conductivity is
\begin{align}
\sigma&=n(2e)u\nonumber\\
&=5.6\times10^{22}\times2\times1.602\times10^{-19}
\times1.823\times10^{-6}\ \text{S/cm}\nonumber\\
&=0.033\ \text{S/cm}=3.3\ \text{S/m}.
\end{align}
The units combine as cm$^{-3}\cdot$C$\cdot$cm$^2$/(V\,s) $=$ A/(V\,cm) $=$ S/cm. Setting $q=e$ would lose a factor of two in the force and another in the charge carried, and give 0.0082 S/cm.

\subsection*{3. Vacancies as carriers}

When an ion hops by $\Delta x$ into a vacancy, the vacancy moves by $-\Delta x$. The summed vacancy displacement is therefore $X_V=-X$, and $\langle X_V^2\rangle_0=\langle X^2\rangle_0$. Defining $D_V$ for $M_V$ vacancies as in (\ref{def}), and dividing by the volume,
\begin{equation}
M_VD_V=MD_\sigma,\qquad n_VD_V=nD_\sigma .
\end{equation}
If 6\% of the sites are vacant, 94\% are occupied, so
\begin{align}
n_V&=\frac{0.06}{0.94}\,n=3.57\times10^{21}\ \text{cm}^{-3},\\
D_V&=\frac{nD_\sigma}{n_V}=\frac{0.94}{0.06}\times10^{-7}\ \text{cm}^2/\text{s}
=1.57\times10^{-6}\ \text{cm}^2/\text{s}.
\end{align}
A vacancy has effective charge $+2e$ relative to the filled site. Hence $n_V(2e)^2D_V/(k_BT)$ is again 0.033 S/cm. There are fewer vacancies than ions, and each is more mobile in the same proportion. Combining the density of all ions with the vacancy diffusivity would overestimate $\sigma$ by the factor $0.94/0.06$, about 16.

\subsection*{Comparison with a real electrolyte}

The data lie in the regime of calcia-stabilised zirconia with 12 mol\% CaO. Each Ca$^{2+}$ on a Zr$^{4+}$ site is compensated by one oxygen vacancy, so 0.12 of the two oxygen sites per cation are empty, which is 6\%. With eight oxygen sites in a cubic cell of edge roughly 0.513 nm, the oxide density is $0.94\times8/(0.513\ \text{nm})^3=5.57\times10^{22}$ cm$^{-3}$, close to the given value. A conductivity of a few hundredths of a siemens per centimetre near 1000 $^\circ$C is a realistic size for this material. If $n$ was obtained at 300 K, a rough linear expansion of $10^{-5}$ K$^{-1}$ lowers it by 2.9\% at 1273 K, and $\sigma$ by the same fraction at fixed $D_\sigma$. Ceramic parts also have grain boundaries, which the bulk model omits. If these add in series a resistance equal to a fraction $g$ of the bulk resistance, the apparent conductivity falls by the factor $1/(1+g)$; $g=1$ would halve it. Electronic conduction acts in the other direction: at a rough assumed mobility of 0.1 cm$^2$/(V\,s), $2.0\times10^{16}$ electrons per cubic centimetre would add 1\%.

\section*{Variation 1: a tracer diffusivity}

\textit{Suppose the value $1\times10^{-7}$ cm$^2$/s came from the spreading of marked oxide ions. Estimate $\sigma$ for rare, non-interacting vacancies on a simple cubic oxygen lattice.}

\paragraph{Correlated jumps.}
After a marked ion has jumped, the vacancy is right behind it, and a jump back is favoured. Let $c$ be the mean cosine of the angle between successive jumps. By the symmetry about the jump direction, the mean next jump is $c$ times the last one; repeating this $k$ times gives a mean cosine $c^k$. For many jumps, the mean-square displacement is multiplied, relative to independent jumps, by
\begin{equation}
f=1+2\sum_{k=1}^{\infty}c^k=1+\frac{2c}{1-c}=\frac{1+c}{1-c}.
\end{equation}
The vacancy itself steps in random directions on this uniform lattice, so $X=-X_V$ has no memory. The same hops, shared among $M$ ions, determine both diffusivities, and $D_{\rm tracer}=fD_\sigma$.

\paragraph{The mean cosine.}
Put the marked ion at the origin after a jump along $+x$, and take the hop length as unit. The vacancy starts at $-\hat x$ and wanders until it steps onto the origin. Let $g(\mathbf r)$ be its expected number of visits to $\mathbf r$ before that. It enters the origin from a neighbouring site $\mathbf r$ with probability $g(\mathbf r)/6$, and the ion then jumps to that site. Sideways jumps contribute no cosine, and a vacancy that escapes leaves no preferred direction for the next one. Thus
\begin{equation}
c=\frac{g(\hat x)-g(-\hat x)}{6}.
\end{equation}
The difference between $g$ and its mirror image under $x\to-x$ vanishes at the origin. It therefore obeys the equation of a free walk with source $+1$ at $-\hat x$ and $-1$ at $+\hat x$, as if the marked ion were absent. If $G(\mathbf r)$ is the expected number of visits of a free walk at distance $\mathbf r$ from its start, then $g(-\hat x)-g(\hat x)=G(0)-G(2\hat x)$.

To find $G$, let the steps occur at random times with unit rate. The mean time spent at a site then equals the mean number of visits. Motion along each axis is independent, with step rate $1/3$. After time $t=3z$, the forward and backward steps on one axis are Poisson distributed with mean $z/2$ each, and the probability of net displacement $m$ is $e^{-z}I_m(z)$, with $I_m$ the modified Bessel function. Using $I_0-I_2=2I_1/z$,
\begin{align}
G(0)-G(2\hat x)&=3\int_0^\infty e^{-3z}I_0^2(z)\left[I_0(z)-I_2(z)\right]dz\nonumber\\
&=6\int_0^\infty e^{-3z}I_0^2(z)\,\frac{I_1(z)}{z}\,dz,\\
c&=-\int_0^\infty e^{-3z}I_0^2(z)\,\frac{I_1(z)}{z}\,dz=-0.2098 .
\end{align}
Hence $f=0.7902/1.2098=0.653$. A direct calculation of the marked ion's spreading, with one vacancy in a periodic cube of edge 9 sites, gives 0.654.

\paragraph{Result.}
Since $D_\sigma=D_{\rm tracer}/f$,
\begin{equation}
\sigma=\frac{nq^2D_{\rm tracer}}{f\,k_BT}
=\frac{0.0327}{0.653}\ \text{S/cm}=0.050\ \text{S/cm}.
\end{equation}
This value holds for rare vacancies. At 6\% non-interacting vacancies a simulation on the same lattice gives $f\approx0.68$ and $\sigma\approx0.048$ S/cm; interactions with the dopant ions in a real oxide are not included in either figure. The ratio 0.574 on the small lattice above is not a bulk value, and it owes little to the interactions: with equal sites and no repulsion that lattice gives 0.581. It differs from 0.653 because the lattice is two-dimensional, small and one-sixth vacant; a single vacancy on a large square lattice gives about 0.467.

\section*{Variation 2: a membrane and a lower temperature}

\textit{A membrane 100 $\mu$m thick is made of the material of the main problem. Find its resistance for unit area at 1273 K, decide whether 1 V across it is a weak field, and estimate $\sigma$ at 1073 K. Take $D_\sigma\propto e^{-E_a/(k_BT)}$ with a rough $E_a=1.2$ eV, and keep $n$ fixed.}

\paragraph{Resistance.}
The thickness is $0.01$ cm, so the area resistance is $0.01/0.0327=0.31\ \Omega\,$cm$^2$. Electrode resistances come in addition.

\paragraph{Field.}
The field is $1\ \text{V}/0.01\ \text{cm}=100$ V/cm. The hop length is half the cell edge, $\ell=0.2565$ nm. For a field along a cube axis, the work per hop relative to $k_BT$ is
\begin{equation}
\varphi=\frac{2E\ell}{k_BT/e}
=\frac{2\times100\times2.565\times10^{-8}}{0.1097}=4.7\times10^{-5}.
\end{equation}
Consider identical sites, no interaction beyond single occupancy, and a barrier midway between sites. Forward and backward rates are then multiplied by $e^{\varphi/2}$ and $e^{-\varphi/2}$. On every periodic row there are as many ions with a vacancy in front as behind. The total rates into and out of each configuration therefore balance if all configurations are equally likely, and the field leaves this distribution unchanged. The current is proportional to $e^{\varphi/2}-e^{-\varphi/2}$, and its ratio to the linear law is
\begin{equation}
\frac{2\sinh(\varphi/2)}{\varphi}=1+\frac{\varphi^2}{24}+\dots
\end{equation}
For this model the correction is $9\times10^{-11}$. If the sites differ in energy and their arrangement lacks mirror symmetry, reversing the field can change the size of the current, and the correction can begin with a term proportional to $\varphi$. Since $\varphi$ itself is below $10^{-4}$, the field is weak in that case too, unless the coefficient is very large. Both estimates assume that the voltage drops uniformly; a layer that takes up much of it within a few nanometres needs its own estimate. They also assume a fixed temperature. At 1 V the membrane carries 3.3 A/cm$^2$ and releases 3.3 W/cm$^2$. If this heat left only by black-body radiation from both faces, the membrane would warm by about 34 K and $\sigma$ would rise by about 29\%. In a real cell, self-heating can therefore bend the current--voltage curve long before the field per hop does.

\paragraph{Temperature.}
Because $\sigma\propto D_\sigma/T$,
\begin{equation}
\frac{\sigma(1073)}{\sigma(1273)}
=\frac{1273}{1073}\exp\left[-\frac{E_a}{k_B}\left(\frac{1}{1073\ \text{K}}-\frac{1}{1273\ \text{K}}\right)\right]=0.154,
\end{equation}
which gives $\sigma(1073\ \text{K})=0.0051$ S/cm. The factor $1/T$ alone would raise the conductivity on cooling; the slower hopping outweighs it. With the same $E_a$, an increase of 10 K from 1273 K raises $\sigma$ by 8\%. For these data, such a temperature error matters more than the thermal expansion of the lattice.

\section*{Computed values}
\begin{verbatim}
LATTICE TESTS (reduced units)
lattice sites: 12
ions: 10
charge diffusivity from spreading: 0.159308
charge diffusivity from current: 0.159308
value without memory: 0.167326
tracer diffusivity: 0.0914735
tracer/charge ratio: 0.5742
finite field F: 0.7
duration: 1.5
tilt theta: 0.3
generating function at theta: 2.1647531
generating function at -F-theta: 2.1647531
cubic mean cosine: -0.20984
cubic correlation factor, infinite: 0.65311
finite cube edge: 9 sites
cubic correlation factor, finite cube: 0.65443
WORKED EXAMPLE
oxide density n: 5.6e+22 cm^-3
charge diffusivity: 1e-07 cm^2/s
temperature: 1273 K
thermal energy: 0.1097 eV
ion mobility: 1.823e-06 cm^2/(V s)
conductivity: 0.03272 S/cm
conductivity in SI: 3.272 S/m
wrong result with charge e: 0.008179 S/cm
CaO mole fraction: 0.12
rough lattice parameter: 0.513 nm
oxygen site density: 5.926e+22 cm^-3
oxide density from crystal: 5.57e+22 cm^-3
vacant fraction of oxygen sites: 0.06
vacancy density: 3.574e+21 cm^-3
vacancy charge diffusivity: 1.567e-06 cm^2/s
membrane thickness: 100 um
area resistance: 0.3057 ohm cm^2
NEGLECTED EFFECTS
conductivity if D were tracer: 0.05009 S/cm
rough linear expansion: 1e-05 1/K
density loss from 300 K: 2.86 %
rough activation energy: 1.2 eV
conductivity change for +10 K: 8.05 %
conductivity at 1073 K: 0.00505 S/cm
applied voltage: 1 V
field: 100 V/cm
hop length: 0.2565 nm
reduced field per hop: 4.68e-05
relative field nonlinearity: 9.11e-11
rough electron mobility: 0.1 cm^2/(V s)
electron density adding 1 %: 2.04e+16 cm^-3
\end{verbatim}
